# Why elastic high-frequency heating gives electrons a Maxwellian distribution: test program

```python
"""Elastic-only heating of electrons by a field E0*cos(omega*t) in a gas.

Result under test: if omega >> nu(v), the isotropic electron distribution is
Maxwellian for any momentum-transfer collision frequency nu(v), with
    k*Te = k*Tg + M*vq**2/6,   vq = e*E0/(m*omega).
For any nu/omega, as long as omega is far above the energy relaxation rate
(about 2*m*nu/M), the slope of the distribution in kinetic energy u is
    d ln f/du = -1/(k*Tg + k*Th/(1 + nu**2/omega**2)),   k*Th = M*vq**2/6.
m, M: electron and atom mass; Tg: gas temperature; vq: quiver speed amplitude.
The formulas are compared with a particle simulation that knows only free
flight in the field and two-body elastic collisions with moving atoms.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# ---------- response of the anisotropic part: in-phase memory integral -------
for nu_t, om_t in ((1.0, 3.0), (2.0, 0.7)):
    memory = quad(lambda t: np.exp(-nu_t*t)*np.cos(om_t*t),
                  0, 40/nu_t, limit=500)[0]
    assert abs(memory - nu_t/(nu_t**2 + om_t**2)) < 1e-7


def distribution(x, local_kT):
    """Normalised f on energies u=x**2, with integral sqrt(u)*f du = 1."""
    log_f = -cumulative_trapezoid(2*x/local_kT, x, initial=0)
    f = np.exp(log_f)
    return f/trapezoid(2*x**2*f, x), log_f


def average(x, f, quantity):
    return trapezoid(2*x**2*f*quantity, x)


# ---------- particle simulation, units: m = 1, largest collision rate = 1 ----
MASS_RATIO = 200.0
N_ELECTRONS, N_STEPS, N_BURN = 4000, 3500, 1200


def isotropic_directions(n):
    c = rng.uniform(-1, 1, n)
    a = rng.uniform(0, 2*np.pi, n)
    s = np.sqrt(1 - c*c)
    return np.array([s*np.cos(a), s*np.sin(a), c])


def simulate(rate_law, omega, kTh, kTg, back_fraction):
    """Return mean u and <u^2>/<u>^2; all electrons start at u = 1."""
    n = N_ELECTRONS
    vq = np.sqrt(6*kTh/MASS_RATIO)
    phase = rng.uniform(0, 2*np.pi, n)
    w = np.sqrt(2.0)*isotropic_directions(n)
    w[2] -= vq*np.sin(phase)           # velocity without the quiver part
    sum_u = sum_u2 = 0.0
    for step in range(N_STEPS):
        phase += omega*rng.exponential(size=n)
        quiver = vq*np.sin(phase)
        v = w.copy()
        v[2] += quiver
        if step >= N_BURN:
            u = 0.5*(v*v).sum(axis=0)
            sum_u += u.mean()
            sum_u2 += (u*u).mean()
        atom = np.sqrt(kTg/MASS_RATIO)*rng.standard_normal((3, n))
        rel = v - atom
        g = np.sqrt((rel*rel).sum(axis=0))
        collide = rng.random(n) < rate_law(g)
        out = isotropic_directions(n)
        if back_fraction > 0:
            out = np.where(rng.random(n) < back_fraction, -rel/g, out)
        v_new = (v + MASS_RATIO*(atom + g*out))/(1 + MASS_RATIO)
        w = np.where(collide, v_new, v)
        w[2] -= quiver
    samples = N_STEPS - N_BURN
    mean_u = sum_u/samples
    return mean_u, sum_u2/samples/mean_u**2


def rising(s):
    return s*s/(1 + s*s)


def falling(s):
    return 1/(1 + s*s/4)


def constant(s):
    return np.ones_like(s)


print("SIMULATION (mass ratio %.0f, energies in model units)" % MASS_RATIO)
print("shape = <u^2>/<u>^2; Maxwellian value: %.3f" % (5/3))
# Tolerances cover sampling noise (about 1 %) and corrections of order m/M.
for name, law in (("rising", rising), ("falling", falling)):
    kTh, kTg = 0.7, 0.3
    mean_u, shape = simulate(law, 20.0, kTh, kTg, 0.0)
    print("omega=20, %s nu: kTe sim %.3f, formula %.3f; shape %.3f"
          % (name, 2*mean_u/3, kTg + kTh, shape))
    assert abs(mean_u/(1.5*(kTg + kTh)) - 1) < 0.04
    assert abs(shape/(5/3) - 1) < 0.05

x_model = np.linspace(0, 5.5, 6001)
speed_model = np.sqrt(2.0)*x_model
for name, law, kTh, back in (("rising", rising, 3.0, 0.25),
                             ("constant", constant, 10.0, 0.0)):
    omega, kTg = 0.3, 0.1
    nu_m = (1 + back)*law(speed_model)   # momentum-transfer frequency
    f, _ = distribution(x_model, kTg + kTh/(1 + (nu_m/omega)**2))
    mean_th = average(x_model, f, x_model**2)
    shape_th = average(x_model, f, x_model**4)/mean_th**2
    mean_u, shape = simulate(law, omega, kTh, kTg, back)
    print("omega=0.3, %s nu: <u> sim %.3f, theory %.3f"
          % (name, mean_u, mean_th))
    print("   shape sim %.3f, theory %.3f" % (shape, shape_th))
    assert abs(mean_u/mean_th - 1) < 0.06
    assert abs(shape/shape_th - 1) < 0.05
    if name == "rising":
        assert shape < 0.92*5/3          # clearly not Maxwellian
    else:
        assert abs(shape/(5/3) - 1) < 0.05

# ---------- worked example: argon, weak microwave heating -------------------
e, m, kB = const.e, const.m_e, const.k
M = 39.95*const.atomic_mass
pressure_torr, T_gas, field_V_cm = 1.0, 300.0, 2.5
n_gas = pressure_torr*const.torr/(kB*T_gas)
kTg = kB*T_gas/e                                    # eV
omega_mw = 2*np.pi*2.45e9
omega_rf = 2*np.pi*13.56e6


def sigma_m(u):
    """Rough argon momentum-transfer cross-section in m^2, u in eV."""
    return 1e-20*(7.5*np.exp(-u/0.06) + 0.1 + 1.4*u*u/(u + 0.3))


def speed(u):
    return np.sqrt(2*e*u/m)


def nu(u):
    return n_gas*sigma_m(u)*speed(u)


vq = e*field_V_cm*100/(m*omega_mw)
kTh = M*vq**2/6/e
kTe = kTg + kTh
x = np.linspace(0, np.sqrt(20.0), 20001)
u = x*x
f_mw, log_mw = distribution(x, kTg + kTh/(1 + (nu(u)/omega_mw)**2))
mean_mw = average(x, f_mw, u)
shape_mw = average(x, f_mw, u*u)/mean_mw**2
assert abs(mean_mw/(1.5*kTe) - 1) < 0.02

u_tail = 6*kTe
log_dev = np.interp(u_tail, u, log_mw + u/kTe)
log_dev_first = -kTh/kTe**2*quad(lambda y: (nu(y)/omega_mw)**2, 0, u_tail)[0]
assert abs(log_dev/log_dev_first - 1) < 0.05        # next order in (nu/omega)^2
u_third = brentq(lambda y: nu(y) - omega_mw/3, 1.0, 12.0)

print("EXAMPLE: argon, rough cross-section")
print("pressure %.1f Torr, gas %.0f K, kTg = %.4f eV"
      % (pressure_torr, T_gas, kTg))
print("gas density = %.3e cm^-3" % (n_gas*1e-6))
print("2.45 GHz: omega = %.3e rad/s, E0 = %.2f V/cm"
      % (omega_mw, field_V_cm))
print("quiver speed amplitude = %.3e m/s" % vq)
print("M*vq^2/6 = %.4f eV" % kTh)
print("predicted kTe = %.4f eV = %.0f K" % (kTe, kTe*e/kB))
for energy in (0.25, 1.0, 3.0, 5.0):
    print("u = %.2f eV: nu = %.2e 1/s, nu/omega = %.4f"
          % (energy, nu(energy), nu(energy)/omega_mw))
print("2<u>/3 with finite nu/omega = %.4f eV" % (2*mean_mw/3))
print("shape <u^2>/<u>^2 = %.4f" % shape_mw)
print("ln(f/Maxwell) at u = 6 kTe = %.2f eV: %.4f" % (u_tail, log_dev))
print("   first-order estimate: %.4f" % log_dev_first)
print("nu reaches omega/3 at u = %.2f eV" % u_third)


def rf_distribution(kTh_rf):
    return distribution(x, kTg + kTh_rf/(1 + (nu(u)/omega_rf)**2))[0]


kTh_rf = brentq(lambda h: average(x, rf_distribution(h), u) - mean_mw,
                0.1, 1e4)
f_rf = rf_distribution(kTh_rf)
shape_rf = average(x, f_rf, u*u)/mean_mw**2
field_rf = m*omega_rf*np.sqrt(6*kTh_rf*e/M)/e/100
kT_same = 2*mean_mw/3
maxwell_3eV = 2/np.sqrt(np.pi)*kT_same**-1.5*np.exp(-3/kT_same)
print("13.56 MHz, same <u> = %.4f eV: E0 = %.3f V/cm" % (mean_mw, field_rf))
print("   nu/omega at 1 eV = %.2f, shape = %.3f"
      % (nu(1.0)/omega_rf, shape_rf))
print("f/Maxwell of same <u>, at 3 eV: 2.45 GHz %.3f, 13.56 MHz %.2e"
      % (np.interp(3, u, f_mw)/maxwell_3eV,
         np.interp(3, u, f_rf)/maxwell_3eV))
assert abs(shape_mw/(5/3) - 1) < 0.02
assert abs(shape_rf/(5/3) - 1) > 0.05

# ---------- neglected effects, with rough inputs ----------------------------
u_exc, slope_exc = 11.5, 5e-22                     # eV, m^2/eV
n_e, coulomb_log = 1e15, 10.0                      # m^-3, number
gap, ion_mobility = 0.10, 0.125                    # m, m^2/(V s)
f_M, _ = distribution(x, np.full_like(x, kTe))
elastic_power = 2*m/M*(1 - kTg/kTe)*average(x, f_M, u*nu(u))
sigma_exc = slope_exc*np.maximum(u - u_exc, 0)
exc_power = u_exc*n_gas*average(x, f_M, sigma_exc*speed(u))
tail_ratio = slope_exc*(13 - u_exc)/(2*m/M*sigma_m(13.0))
wall_rate = ion_mobility*kTe*(np.pi/gap)**2
wall_energy = kTe*(2.5 + 0.5*np.log(M/(2*np.pi*m)))
nu_mean = average(x, f_M, u*nu(u))/(1.5*kTe)
relax_rate = 2*m/M*nu_mean
diffusion = average(x[1:], f_M[1:], speed(u[1:])**2/(3*nu(u[1:])))
relax_length = np.sqrt(diffusion/relax_rate)
v_mean = speed(1.5*kTe)
nu_ee = n_e*e**4*coulomb_log/(4*np.pi*const.epsilon_0**2*m**2*v_mean**3)
anisotropy = m*vq*v_mean/(kTe*e)
plasma_freq = np.sqrt(n_e*e**2/(const.epsilon_0*m))
print("NEGLECTED EFFECTS (rough inputs)")
print("excitation: threshold %.1f eV, slope %.0e m^2/eV" % (u_exc, slope_exc))
print("elastic loss per electron = %.3e eV/s" % elastic_power)
print("excitation loss / elastic loss, full Maxwellian tail = %.2e" % (exc_power/elastic_power))
print("excitation rate / elastic relaxation rate at 13 eV = %.0f" % tail_ratio)
print("gap %.0f cm, ion mobility %.0f cm2/Vs: wall loss rate %.1f 1/s"
      % (gap*100, ion_mobility*1e4, wall_rate))
print("wall energy loss (ambipolar-field work left out) / elastic loss = %.3f"
      % (wall_rate*wall_energy/elastic_power))
print("energy relaxation rate = %.2e 1/s" % relax_rate)
print("energy relaxation length = %.0f cm" % (relax_length*100))
print("electron density %.0e cm^-3, Coulomb logarithm %.0f"
      % (n_e*1e-6, coulomb_log))
print("e-e collision rate / energy relaxation rate = %.1f"
      % (nu_ee/relax_rate))
print("plasma frequency / omega = %.3f" % (plasma_freq/omega_mw))
print("anisotropy f1/f0 at u = 1.5 kTe: %.4f" % anisotropy)
print("energy relaxation rate / omega = %.1e" % (relax_rate/omega_mw))

print("all assertions hold")
```

Printed output:

```
SIMULATION (mass ratio 200, energies in model units)
shape = <u^2>/<u>^2; Maxwellian value: 1.667
omega=20, rising nu: kTe sim 1.003, formula 1.000; shape 1.661
omega=20, falling nu: kTe sim 1.003, formula 1.000; shape 1.677
omega=0.3, rising nu: <u> sim 0.713, theory 0.709
   shape sim 1.482, theory 1.468
omega=0.3, constant nu: <u> sim 1.405, theory 1.389
   shape sim 1.685, theory 1.667
EXAMPLE: argon, rough cross-section
pressure 1.0 Torr, gas 300 K, kTg = 0.0259 eV
gas density = 3.219e+16 cm^-3
2.45 GHz: omega = 1.539e+10 rad/s, E0 = 2.50 V/cm
quiver speed amplitude = 2.856e+03 m/s
M*vq^2/6 = 0.5630 eV
predicted kTe = 0.5889 eV = 6834 K
u = 0.25 eV: nu = 3.58e+07 1/s, nu/omega = 0.0023
u = 1.00 eV: nu = 2.25e+08 1/s, nu/omega = 0.0146
u = 3.00 eV: nu = 1.30e+09 1/s, nu/omega = 0.0842
u = 5.00 eV: nu = 2.86e+09 1/s, nu/omega = 0.1859
2<u>/3 with finite nu/omega = 0.5877 eV
shape <u^2>/<u>^2 = 1.6628
ln(f/Maxwell) at u = 6 kTe = 3.53 eV: -0.0164
   first-order estimate: -0.0164
nu reaches omega/3 at u = 7.32 eV
13.56 MHz, same <u> = 0.8816 eV: E0 = 0.054 V/cm
   nu/omega at 1 eV = 2.64, shape = 1.265
f/Maxwell of same <u>, at 3 eV: 2.45 GHz 0.999, 13.56 MHz 3.68e-05
NEGLECTED EFFECTS (rough inputs)
excitation: threshold 11.5 eV, slope 5e-22 m^2/eV
elastic loss per electron = 1.144e+04 eV/s
excitation loss / elastic loss, full Maxwellian tail = 3.48e-04
excitation rate / elastic relaxation rate at 13 eV = 153
gap 10 cm, ion mobility 1250 cm2/Vs: wall loss rate 72.7 1/s
wall energy loss (ambipolar-field work left out) / elastic loss = 0.027
energy relaxation rate = 1.35e+04 1/s
energy relaxation length = 20 cm
electron density 1e+09 cm^-3, Coulomb logarithm 10
e-e collision rate / energy relaxation rate = 3.4
plasma frequency / omega = 0.116
anisotropy f1/f0 at u = 1.5 kTe: 0.0154
energy relaxation rate / omega = 8.8e-07
all assertions hold
```
